# The Thompson Energy Spectrum of Sputtered Atoms and Its Peak: test program

```python
# Result under test: an isotropic cascade flux proportional to 1/Ein^2, refracted
# by a planar barrier U, emits atoms with f(E) = 2 U E/(E+U)^3, peaked at U/2.
# Ein: energy inside the solid; E = Ein-U: energy outside; E0: primary recoil energy.
# Energies are in eV. Velocities are scaled so that |v|^2 is the kinetic energy.
# Lengths are in mean free paths. The z axis is the outward surface normal.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

U, E0 = 6.0, 600.0
ion_energy = 1000.0
mass_boron, mass_argon = 10.81, 39.95
binding_loss = 1.0
repulsion_strength = 1000.0
temperature = 300.0
rng = np.random.default_rng(12345)


def thompson(E):
    return 2 * U * E / (E + U)**3


# ---------- Monte Carlo cascade from elementary collision kinematics ----------
def isotropic(count):
    mu = rng.uniform(-1, 1, count)
    phi = rng.uniform(0, 2 * np.pi, count)
    s = np.sqrt(1 - mu**2)
    return np.column_stack((s * np.cos(phi), s * np.sin(phi), mu))


def energy_of(v):
    return np.einsum('ij,ij->i', v, v)


def collide(v):
    # equal masses, isotropic scattering in the centre-of-mass frame
    half = v / 2
    kick = 0.5 * np.sqrt(energy_of(v))[:, None] * isotropic(len(v))
    return np.concatenate((half + kick, half - kick))


def infinite_cascade(v):
    # every atom that emerges from a collision with energy above U
    record = []
    while len(v):
        v = collide(v)
        v = v[energy_of(v) > U]
        record.append(v)
    return np.concatenate(record)


def refract(v):
    # crossing weight of each flight is its direction cosine to the normal
    v = v[v[:, 2] > np.sqrt(U)]
    inside = energy_of(v)
    weight = v[:, 2] / np.sqrt(inside)
    outside = inside - U
    cosine = np.sqrt((v[:, 2]**2 - U) / outside)
    return outside, cosine, weight


n_primary = 8000
atoms = infinite_cascade(np.sqrt(E0) * isotropic(n_primary))
inside = energy_of(atoms)
for threshold in (U, 5 * U, 20 * U):
    counted = np.sum(inside > threshold) / n_primary
    assert abs(counted / (2 * (E0 / threshold - 1)) - 1) < 0.02
count_mc = len(atoms) / n_primary
count_formula = 2 * (E0 / U - 1)

E_out, cos_out, weight = refract(atoms)
total_weight = weight.sum()
cut = (1 - U / E0)**2
max_cdf_error = 0.0
for E in (1.0, 3.0, 6.0, 15.0, 40.0, 150.0):
    simulated = weight[E_out < E].sum() / total_weight
    max_cdf_error = max(max_cdf_error, abs(simulated - (E / (E + U))**2 / cut))
assert max_cdf_error < 0.01

# cosine law outside, in separate energy windows
for low, high in ((1, 5), (10, 40)):
    window = (E_out > low) & (E_out < high)
    c, w = cos_out[window], weight[window]
    assert abs(np.average(c, weights=w) - 2 / 3) < 0.01
    assert abs(np.average(c**2, weights=w) - 1 / 2) < 0.01

# fraction of the outward flux that escapes, near Ein = 1.5 U
near = (inside > 8.5) & (inside < 9.5) & (atoms[:, 2] > 0)
near_cos = atoms[near, 2] / np.sqrt(inside[near])
near_escape = atoms[near, 2]**2 > U
escape_mc = near_cos[near_escape].sum() / near_cos.sum()
escape_formula = np.average(1 - U / inside[near], weights=near_cos)
assert abs(escape_mc - escape_formula) < 0.02


def fit_exponent(E, w):
    # maximum likelihood for E/(E+U)^p on 0 < E < 5U
    chosen = E < 5 * U
    mean_log = np.average(np.log(E[chosen] + U), weights=w[chosen])

    def cost(p):
        norm = quad(lambda x: x / (x + U)**p, 0, 5 * U)[0]
        return p * mean_log + np.log(norm)
    return minimize_scalar(cost, bounds=(1.5, 5), method='bounded').x


exponent_mc = fit_exponent(E_out, weight)
assert abs(exponent_mc - 3) < 0.05

# primaries all directed into the solid: remaining memory of their direction
beam = np.tile([0.0, 0.0, -np.sqrt(E0)], (n_primary, 1))
beam_atoms = infinite_cascade(beam)
beam_inside = energy_of(beam_atoms)
beam_cos = -beam_atoms[:, 2] / np.sqrt(beam_inside)
for low, high in ((6, 12), (12, 60), (60, 600)):
    window = (beam_inside > low) & (beam_inside < high)
    predicted = np.mean(np.sqrt(beam_inside[window] / E0))
    assert abs(beam_cos[window].mean() - predicted) < 0.01


# ---------- Deterministic solution of the collision equation ----------
def collision_density(loss, step):
    # each recoil gives up the energy 'loss' to its binding
    size = int(round((E0 - U) / step)) + 1
    grid = U + step * np.arange(size)
    shift = int(round(loss / step))
    G, tail = np.zeros(size), np.zeros(size)
    G[-1] = (2 if shift == 0 else 1) / E0
    for k in range(size - 2, -1, -1):
        known = tail[k + 1] + step / 2 * G[k + 1] / grid[k + 1]
        if shift == 0:
            G[k] = (2 / E0 + 2 * known) / (1 - step / grid[k])
        else:
            has_recoil = k + shift < size
            recoil = 1 / E0 + tail[k + shift] if has_recoil else 0.0
            G[k] = (1 / E0 + known + recoil) / (1 - step / (2 * grid[k]))
        tail[k] = known + step / 2 * G[k] / grid[k]
    log_spline = CubicSpline(grid, np.log(G))
    return lambda x: np.exp(log_spline(x))


nodes, node_weights = np.polynomial.legendre.leggauss(12)


def emitted(E, flux, inward=False):
    # angular quadrature over the internal directions that can escape;
    # 'inward' keeps only the first-order anisotropy left by inward primaries
    Ein = E + U
    critical = np.sqrt(U / Ein)
    mu = critical + (1 - critical) * (nodes + 1) / 2
    angular = 1 - 3 * np.sqrt(Ein / E0) * mu if inward else 1.0
    integral = (1 - critical) / 2 * np.sum(node_weights * mu * angular)
    return float(flux(Ein)) * integral / 2


def peak_of(function, low=0.05 * U, high=3 * U):
    return minimize_scalar(lambda x: -function(x), bounds=(low, high),
                           method='bounded', options={'xatol': 1e-7}).x


flux_numeric = collision_density(0.0, 0.02)
for Ein in (6.0, 9.0, 50.0, 300.0):
    assert abs(flux_numeric(Ein) * Ein**2 / (2 * E0) - 1) < 1e-3
for E in (0.5, 3.0, 20.0, 200.0):
    assert abs(emitted(E, flux_numeric) / (E0 / (4 * U) * thompson(E)) - 1) < 1e-3
peak_numeric = peak_of(lambda E: emitted(E, flux_numeric))
assert abs(peak_numeric - U / 2) < 2e-3

# other flux exponents move the peak to U/exponent
for s in (1.6, 2.5):
    found = peak_of(lambda E: emitted(E, lambda x: x**(-s)))
    assert abs(found - U / s) < 1e-3

# distribution per unit speed: dE/dv is proportional to sqrt(E)
speed_peak_energy = peak_of(lambda E: emitted(E, flux_numeric) * np.sqrt(E))
assert abs(speed_peak_energy - U) < 5e-3

# ---------- Properties of the normalized spectrum ----------
assert abs(quad(thompson, 0, np.inf)[0] - 1) < 1e-8
height = thompson(U / 2)
assert abs(height - 8 / (27 * U)) < 1e-12
below_peak = quad(thompson, 0, U / 2)[0]
assert abs(below_peak - 1 / 9) < 1e-10
median = brentq(lambda x: quad(thompson, 0, x)[0] - 0.5, U, 5 * U)
assert abs(median - (1 + np.sqrt(2)) * U) < 1e-7
half_low = brentq(lambda x: thompson(x) - height / 2, 0, U / 2)
half_high = brentq(lambda x: thompson(x) - height / 2, U / 2, 10 * U)


def mean_formula(top):
    r = U / top
    return 2 * U * (np.log(1 / r) - 1.5 + 2 * r - r**2 / 2) / (1 - r)**2


def mean_quadrature(top):
    moment = quad(lambda x: x * thompson(x), 0, top - U, limit=200)[0]
    return moment / quad(thompson, 0, top - U, limit=200)[0]


for top in (E0, 10 * E0):
    assert abs(mean_formula(top) / mean_quadrature(top) - 1) < 1e-7


def speed_km_s(E):
    return np.sqrt(2 * E * const.e / (mass_boron * const.atomic_mass)) / 1000


# ---------- Size of neglected effects ----------
def bound_peak(step):
    flux = collision_density(binding_loss, step)
    return peak_of(lambda E: emitted(E, flux))


peak_bound = bound_peak(0.02)
grid_shift = abs(peak_bound - bound_peak(0.04))
assert grid_shift < 5e-3


def soft_flux(Ein):
    # head-on closest approach in an exponential repulsion sets the cross-section
    return 2 * E0 / Ein**2 / np.log(2 * repulsion_strength / Ein)**2


peak_soft = peak_of(lambda E: emitted(E, soft_flux))


def cascade_flux(Ein):
    return 2 * E0 / Ein**2


peak_inward = peak_of(lambda E: emitted(E, cascade_flux, True))
inward_ratio = emitted(U / 2, cascade_flux, True) / emitted(U / 2, cascade_flux)
beam_E, _, beam_weight = refract(beam_atoms)
beam_window = (beam_E > 1) & (beam_E < 6)
beam_yield = beam_weight[beam_window].sum() / n_primary
beam_expected = quad(lambda E: emitted(E, cascade_flux, True), 1, 6)[0]
assert abs(beam_yield / beam_expected - 1) < 0.04


def half_space(count, depth):
    # real free surface: nothing returns from the vacuum side
    v = np.sqrt(E0) * isotropic(count)
    z = -depth * rng.random(count)
    found, collided = [], False
    while len(v):
        z = z + rng.exponential(size=len(v)) * v[:, 2] / np.sqrt(energy_of(v))
        crossing = z > 0
        leaving = crossing & (v[:, 2]**2 > U)
        if collided:
            found.append(energy_of(v[leaving]) - U)
        back = crossing & ~leaving
        z[back] *= -1
        v[back, 2] *= -1
        v, z = collide(v[~leaving]), np.tile(z[~leaving], 2)
        alive = energy_of(v) > U
        v, z, collided = v[alive], z[alive], True
    return np.concatenate(found)


n_half, source_depth = 20000, 12.0
surface_E = half_space(n_half, source_depth)
surface_yield = len(surface_E) * source_depth / n_half
plane_yield = E0 / (4 * U) * cut
assert abs(total_weight / n_primary / plane_yield - 1) < 0.02
surface_exponent = fit_exponent(surface_E, np.ones(len(surface_E)))
transfer = 4 * mass_boron * mass_argon / (mass_boron + mass_argon)**2
assert E0 < transfer * ion_energy
thermal = const.k * temperature / const.e

# ---------- Output ----------
print(f"Barrier U (rough, boron): {U:.1f} eV")
print(f"Primary recoil energy E0: {E0:.0f} eV")
print(f"Argon ion energy: {ion_energy:.0f} eV")
print(f"Boron mass: {mass_boron:.2f} u; argon mass: {mass_argon:.2f} u")
print(f"Largest energy transfer to boron: {transfer * ion_energy:.0f} eV")
print(f"Atoms above U per primary, simulation: {count_mc:.1f}")
print(f"Atoms above U per primary, formula: {count_formula:.1f}")
print(f"Largest cumulative-spectrum error, simulation: {max_cdf_error:.4f}")
print(f"Fitted exponent of (E+U), simulation: {exponent_mc:.3f}")
print(f"Escape fraction near Ein = 9 eV, simulation: {escape_mc:.3f}")
print(f"Escape fraction near Ein = 9 eV, formula: {escape_formula:.3f}")
print(f"Peak energy U/2: {U / 2:.3f} eV")
print(f"Peak energy, numerical cascade: {peak_numeric:.3f} eV")
print(f"Peak height of f: {height:.5f} per eV")
print(f"Fraction below the peak: {below_peak:.4f}")
print(f"Lower half-height energy: {half_low:.3f} eV")
print(f"Upper half-height energy: {half_high:.3f} eV")
print(f"Full width at half height: {half_high - half_low:.3f} eV")
print(f"Median energy, no cutoff: {median:.2f} eV")
print(f"Mean energy, isotropic primaries, E0 = {E0:.0f} eV: {mean_formula(E0):.1f} eV")
print(f"Mean energy, isotropic primaries, E0 = {10 * E0:.0f} eV: {mean_formula(10 * E0):.1f} eV")
print(f"Boron speed at E = U/2: {speed_km_s(U / 2):.2f} km/s")
print(f"Energy at peak of speed distribution: {speed_peak_energy:.3f} eV")
print(f"Boron speed at E = U: {speed_km_s(U):.2f} km/s")
print(f"Assumed binding loss per recoil: {binding_loss:.1f} eV")
print(f"Peak with binding loss: {peak_bound:.3f} eV")
print(f"Shift of that peak on doubling grid step: {grid_shift:.1e} eV")
print(f"Assumed repulsion strength: {repulsion_strength:.0f} eV")
print(f"Peak with energy-dependent free path: {peak_soft:.3f} eV")
print(f"Mean cosine to primary at Ein = 9 eV: {np.sqrt(1.5 * U / E0):.3f}")
print(f"Peak with inward primaries, first order: {peak_inward:.3f} eV")
print(f"Emission at U/2, inward/isotropic primaries, first order: {inward_ratio:.3f}")
print(f"Free-surface yield / infinite-medium yield, isotropic primaries, one Monte Carlo run: {surface_yield / plane_yield:.3f}")
print(f"Free-surface fitted exponent of (E+U), same run: {surface_exponent:.2f}")
print(f"Free-surface peak from that fit, including sampling noise: {U / (surface_exponent - 1):.2f} eV")
print(f"Thermal energy kT at {temperature:.0f} K: {thermal:.4f} eV")
print("verified")
```

Printed output:

```
Barrier U (rough, boron): 6.0 eV
Primary recoil energy E0: 600 eV
Argon ion energy: 1000 eV
Boron mass: 10.81 u; argon mass: 39.95 u
Largest energy transfer to boron: 670 eV
Atoms above U per primary, simulation: 198.1
Atoms above U per primary, formula: 198.0
Largest cumulative-spectrum error, simulation: 0.0027
Fitted exponent of (E+U), simulation: 3.002
Escape fraction near Ein = 9 eV, simulation: 0.335
Escape fraction near Ein = 9 eV, formula: 0.331
Peak energy U/2: 3.000 eV
Peak energy, numerical cascade: 3.000 eV
Peak height of f: 0.04938 per eV
Fraction below the peak: 0.1111
Lower half-height energy: 0.588 eV
Upper half-height energy: 12.000 eV
Full width at half height: 11.412 eV
Median energy, no cutoff: 14.49 eV
Mean energy, isotropic primaries, E0 = 600 eV: 38.3 eV
Mean energy, isotropic primaries, E0 = 6000 eV: 65.0 eV
Boron speed at E = U/2: 7.32 km/s
Energy at peak of speed distribution: 6.000 eV
Boron speed at E = U: 10.35 km/s
Assumed binding loss per recoil: 1.0 eV
Peak with binding loss: 3.416 eV
Shift of that peak on doubling grid step: 3.3e-05 eV
Assumed repulsion strength: 1000 eV
Peak with energy-dependent free path: 3.693 eV
Mean cosine to primary at Ein = 9 eV: 0.122
Peak with inward primaries, first order: 2.798 eV
Emission at U/2, inward/isotropic primaries, first order: 0.665
Free-surface yield / infinite-medium yield, isotropic primaries, one Monte Carlo run: 0.851
Free-surface fitted exponent of (E+U), same run: 2.97
Free-surface peak from that fit, including sampling noise: 3.05 eV
Thermal energy kT at 300 K: 0.0259 eV
verified
```
